## Pulse exposure and steady sources in a multi-zone tool

A tool enclosure is divided into $n$ well-mixed zones with constant volumes $V_i>0$. The following premises hold throughout.

- $Q_{ij}\ge 0$ is the constant volume flow **into zone $i$ from zone $j$**, for $i\ne j$.
- $E_i\ge 0$ is the constant flow from zone $i$ to exhaust, and exhausted gas does not return.
- Supply air is free of the released gas. The gas is conserved, and its release leaves the flows unchanged.
- From every zone a directed path of nonzero flows leads to exhaust, either directly or through other zones.

$C_i$ is the mass concentration in zone $i$, $S_i$ the mass release rate there, and $\mathbf e_j$ the unit vector of zone $j$. The dose in zone $i$ is $D_i=\int_0^\infty C_i\,dt$.

### Problem 1. The flow matrix

Write the mass balances as $V\,d\mathbf C/dt=-A\mathbf C+\mathbf S$ with $V=\mathrm{diag}(V_1,\dots,V_n)$, and find the column sums of $A$.

**Solution.** Zone $i$ loses gas to exhaust and to other zones, and gains it from other zones and from the source:

$$V_i\frac{dC_i}{dt}=-\Big(E_i+\sum_{k\ne i}Q_{ki}\Big)C_i+\sum_{j\ne i}Q_{ij}C_j+S_i .$$

Hence

$$A_{ii}=E_i+\sum_{k\ne i}Q_{ki},\qquad A_{ij}=-Q_{ij}\quad(i\ne j).$$

In column $j$ the flows from $j$ to other zones cancel, which leaves

$$\sum_i A_{ij}=E_j .$$

Summing the balances therefore gives the rate of change of the total airborne mass $M=\sum_i V_iC_i$:

$$\frac{dM}{dt}=-\sum_iE_iC_i+\sum_i S_i .$$

### Problem 2. A pulse stays nonnegative and decays

At $t=0$ a unit mass is released instantly in zone $j$ of a clean tool. Show that no concentration becomes negative and that all concentrations decay at least exponentially.

**Solution.** The pulse sets $\mathbf C(0)=V^{-1}\mathbf e_j$. With $K=V^{-1}A$, the later concentrations are $\mathbf C(t)=e^{-Kt}V^{-1}\mathbf e_j$.

*Sign.* Choose $\beta\ge\max_iK_{ii}$ and put $B=\beta I-K$. Its off-diagonal entries are $Q_{ik}/V_i\ge0$ and its diagonal entries are nonnegative by the choice of $\beta$. Since $\beta I$ commutes with $B$,

$$e^{-Kt}=e^{-\beta t}\sum_{\ell=0}^{\infty}\frac{t^\ell B^\ell}{\ell!}\ \ge 0$$

entry by entry. If a flow path of $\ell$ steps leads from $j$ to $k$, then $(B^\ell)_{kj}>0$, so $C_k(t)>0$ for all $t>0$.

*Decay.* Let $M_j(t)$ be the mass still airborne, with $M_j(0)=1$. By Problem 1, $dM_j/dt=-\sum_iE_iC_i\le0$. A path leads from $j$ to some zone $k$ with $E_k>0$, and $C_k>0$ for $t>0$. So for any fixed $\tau>0$ we have $M_j(\tau)<1$, and

$$q=\max_jM_j(\tau)<1 .$$

The state at $\tau$ is a superposition of pulses of masses $V_iC_i(\tau)\ge0$. During the next interval $\tau$ its total mass shrinks at least by the factor $q$. Repetition gives $M_j(n\tau)\le q^n$ for every integer $n\ge0$. Because $M_j$ does not increase between these times and $C_i\le M_j/V_i$, every concentration has an exponentially decaying bound. This holds for each $j$, so $e^{-Kt}\to0$.

### Problem 3. The dose from a pulse

Show that $A$ is invertible, that $A^{-1}$ has no negative entry, and that a pulse of mass $m$ in zone $j$ gives $D_i=m(A^{-1})_{ij}$.

**Solution.** By Problem 2 the matrix

$$G=\int_0^\infty e^{-Kt}V^{-1}\,dt$$

exists and has nonnegative entries. Because $A=VK$,

$$AG=V\int_0^\infty Ke^{-Kt}\,dt\,V^{-1}=V\big[-e^{-Kt}\big]_0^\infty V^{-1}=I .$$

$A$ is square, so it is invertible and $G=A^{-1}\ge0$. A pulse of mass $m$ gives $\mathbf C(t)=m\,e^{-Kt}V^{-1}\mathbf e_j$, whose time integral is

$$\boxed{D_i=m\,(A^{-1})_{ij}}$$

The first index is the exposed zone and the second is the release zone. The entry is positive if $i=j$ or if a flow path leads from $j$ to $i$; otherwise it is zero, because then every $(B^\ell)_{ij}$ vanishes. The volumes have dropped out: they shape $C_i(t)$ but not its integral. For a single zone with exhaust flow $E$ the result is $D=m/E$.

The path to exhaust is also necessary. Suppose that from some zone no path leads there, and let $R$ contain this zone and all zones reachable from it. The columns of $A$ belonging to $R$ have zeros in all rows outside $R$, and each of them sums to zero. They are linearly dependent, so $A$ is singular.

### Problem 4. The equivalent steady source

A source of constant rate $s$ runs in zone $j$. Find the steady concentrations and relate them to the pulse dose. Then replace the pulse by a release $s(t)\ge 0$ of finite duration and total mass $m$.

**Solution.** Setting the time derivative to zero gives $A\mathbf C^{\rm ss}=s\,\mathbf e_j$, so

$$C_i^{\rm ss}=s\,(A^{-1})_{ij}.$$

The deviation $\mathbf C-\mathbf C^{\rm ss}$ obeys the source-free equation and vanishes as $t\to\infty$, so this state is reached from any initial state. Comparison with Problem 3 gives the equivalence

$$\boxed{D_i=m\,\frac{C_i^{\rm ss}}{s}}$$

For the finite release, start from a clean tool and integrate the balance over all time. The concentrations are zero at the start and decay to zero after the release ends, so

$$0=-A\mathbf D+\mathbf e_j\int_0^\infty s(t)\,dt=-A\mathbf D+m\,\mathbf e_j .$$

The dose is again $m(A^{-1})_{ij}$. At fixed flows it depends on the released mass and not on the time profile of the release.

### Problem 5. Load port, mini-environment and transfer module

Number the load port 1, the mini-environment 2 and the transfer module 3. In this model tool the transfer module is at atmospheric pressure and has no exhaust of its own. The load port has no supply of its own. Air density is uniform, so volume flows balance in each zone. $P_i$ denotes the supply flow to zone $i$.

| Given quantity | Value |
|---|---|
| Supply to mini-environment, $P_2$ | 0.30 m³/s |
| Purge supply to transfer module, $P_3$ | 0.01 m³/s |
| Mini-environment to load port, $Q_{12}$ | 0.06 m³/s |
| Load port to mini-environment, $Q_{21}$ | 0.02 m³/s |
| Mini-environment to transfer module, $Q_{32}$ | 0.02 m³/s |
| Volumes $V_1$, $V_2$, $V_3$ | 0.05, 2, 0.5 m³ |

There is no direct flow between zones 1 and 3. A valve fault releases 500 mg of NF₃ in the transfer module, treated as a conserved trace gas. Find the dose in each zone and the steady concentrations for a continuous leak of 5 mg/s at the same place.

**Solution.** The air balances supply the missing flows:

$$Q_{23}=P_3+Q_{32},\qquad E_1=Q_{12}-Q_{21},\qquad E_2=P_2+Q_{21}+Q_{23}-Q_{12}-Q_{32}.$$

Their values are $Q_{23}=$ 0.030 m³/s, $E_1=$ 0.040 m³/s and $E_2=$ 0.27 m³/s. Since $E_3=0$, the transfer module reaches exhaust through the mini-environment. The path condition holds, and

$$A=\begin{pmatrix}Q_{12}&-Q_{12}&0\\-Q_{21}&E_2+Q_{12}+Q_{32}&-Q_{23}\\0&-Q_{32}&Q_{23}\end{pmatrix},$$

where $A_{11}=E_1+Q_{21}=Q_{12}$ was used.

Solve $A\mathbf D=m\,\mathbf e_3$. The first row gives $D_1=D_2$. The sum of all rows gives $E_1D_1+E_2D_2=m$, and the air balances give $E_1+E_2=P_2+P_3$. The third row then fixes $D_3$:

$$D_1=D_2=\frac{m}{P_2+P_3},\qquad D_3=\frac{m}{Q_{23}}\left(1+\frac{Q_{32}}{P_2+P_3}\right).$$

Replacing $m$ by $s$ turns these doses into the steady concentrations.

| Zone | Dose from pulse (mg s/m³) | Steady concentration from leak (mg/m³) |
|---|---|---|
| Load port | 1610 | 16.1 |
| Mini-environment | 1610 | 16.1 |
| Transfer module | 1.77 × 10⁴ | 177 |

In every row the dose is the steady concentration multiplied by $m/s=$ 100 s.

As a check that uses the volumes, numerical integration of the transient from the pulse to $t=$ 400 s gives doses of 1610 mg s/m³ in the load port and 1.77 × 10⁴ mg s/m³ in the transfer module, in agreement with the table.

The full inverse covers a release in any of the three zones. Its entries, in s/m³, are doses per unit released mass:

| Exposed zone | Release in load port | Release in mini-environment | Release in transfer module |
|---|---|---|---|
| Load port | 17.7 | 3.23 | 3.23 |
| Mini-environment | 1.08 | 3.23 | 3.23 |
| Transfer module | 0.717 | 2.15 | 35.5 |

All entries are positive because a flow path joins every ordered pair of zones. The matrix is not symmetric: a release in the transfer module gives the load port a larger dose than the same release in the load port gives the transfer module. For a release in the transfer module, the load-port dose depends on the flows through the total supply $P_2+P_3$ alone. Redistributing the interzonal flows at fixed supplies, with the same connections and the air balances kept, leaves that dose unchanged.